# Three-halves-power absorption onset at a parity-forbidden direct gap: a program that tests the result

```python
"""
Result under test (Hartree atomic units, independent electrons):
  eps2 = 4/(3 w^2) sqrt(m1 m2 m3) sum_i m_i |s_i|^2 (2 D)^(3/2)
w    photon energy;  D = w - gap, the excess photon energy
m_i  reduced electron-hole masses along the principal axes
s    slope vector: momentum matrix element along the polarization = s.k
A constant matrix element p0 gives instead
  eps2 = 4/w^2 sqrt(m1 m2 m3) |p0|^2 (2 D)^(1/2)
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def eps2_forbidden(excess, gap, masses, slope):
    masses = np.asarray(masses)
    strength = np.sum(masses * np.abs(slope)**2)
    return (4 / (3 * (gap + excess)**2) * np.sqrt(np.prod(masses))
            * strength * (2 * excess)**1.5)


def eps2_allowed(excess, gap, masses, p0):
    return (4 / (gap + excess)**2 * np.sqrt(np.prod(masses))
            * abs(p0)**2 * np.sqrt(2 * excess))


# ---- Plane-wave crystal, cubic cell of edge 2 pi, integer G vectors ----
G = np.array(list(itertools.product(range(-2, 3), repeat=3)))
POTENTIAL = {(1, 0, 0): -0.25, (0, 1, 0): -0.22, (0, 0, 1): -0.19,
             (1, 1, 0): 0.02, (1, -1, 0): 0.01, (0, 1, 1): 0.02,
             (0, 1, -1): 0.01, (1, 0, 1): 0.015, (1, 0, -1): 0.01}


def potential_matrix(components):
    matrix = np.zeros((len(G), len(G)), dtype=complex)
    difference = G[:, None, :] - G[None, :, :]
    for vector, value in components.items():
        matrix[np.all(difference == np.array(vector), axis=2)] += value
        matrix[np.all(difference == -np.array(vector), axis=2)] += np.conj(value)
    return matrix


def bands(k, potential):
    kinetic = 0.5 * np.sum((G + np.asarray(k))**2, axis=1)
    return np.linalg.eigh(potential + np.diag(kinetic))


def momentum(states, a, b):
    return np.array([np.vdot(states[:, a], G[:, i] * states[:, b])
                     for i in range(3)])


v_even = potential_matrix(POTENTIAL).real
energy, states = bands(np.zeros(3), v_even)
# G is listed so that reversing the list maps G to -G.
parity = np.sum(states[::-1] * states, axis=0)
val = 0
con = next(n for n in range(1, len(G)) if parity[n] > 0.99)
assert parity[val] > 0.99
p_center = np.linalg.norm(momentum(states, con, val))
assert p_center < 1e-10

# Slope tensor from the sum over intermediate states.
P = np.array([states.T @ (G[:, i][:, None] * states) for i in range(3)])
slope_tensor = np.zeros((3, 3))
for n in range(len(G)):
    if n in (val, con):
        continue
    slope_tensor += (np.outer(P[:, n, val], P[:, con, n])
                     / (energy[con] - energy[n])
                     + np.outer(P[:, con, n], P[:, n, val])
                     / (energy[val] - energy[n]))


def slope_deviation(k_size):
    k = k_size * np.array([0.6, 0.48, 0.64])
    _, vectors = bands(k, v_even)
    direct = momentum(vectors, con, val)
    linear = slope_tensor @ k
    return min(np.linalg.norm(direct - linear),
               np.linalg.norm(direct + linear)) / np.linalg.norm(linear)


dev_1, dev_2 = slope_deviation(1e-3), slope_deviation(2e-3)
assert dev_1 < 1e-2
assert 3.6 < dev_2 / dev_1 < 4.4

# Without inversion symmetry the matrix element at the center survives.
v_broken = potential_matrix({**POTENTIAL, (0, 0, 2): 0.05j})
_, broken_states = bands(np.zeros(3), v_broken)
p_broken = np.linalg.norm(momentum(broken_states, con, val))
assert p_broken > 1e-3

# f-sum rule for a filled lowest band fixes the prefactor of eps2.
cell_volume = (2 * np.pi)**3
mesh = (np.arange(6) + 0.5) / 6 - 0.5
total = 0.0
for k in itertools.product(mesh, repeat=3):
    e_k, c_k = bands(k, v_even)
    p_x = c_k.T @ (G[:, 0] * c_k[:, 0])
    total += np.sum(p_x[1:]**2 / (e_k[1:] - e_k[0]))
integral = 4 * np.pi**2 * 2 / cell_volume * total / len(mesh)**3
sum_rule_ratio = integral / (2 * np.pi**2 * 2 / cell_volume)
assert abs(sum_rule_ratio - 1) < 0.01

# ---- Direct k-space sum with unequal masses and complex slope ----
test_gap, d_max, n_bins, n_grid = 0.1, 0.02, 20, 200
test_mass = np.array([0.15, 0.3, 0.6])
test_slope = np.array([0.7 + 0.2j, -0.4j, 0.5 - 0.3j])
test_p0 = 0.04 + 0.02j
half = 1.02 * np.sqrt(2 * test_mass * d_max)
step = 2 * half / n_grid
# Unequal offsets avoid many grid points sharing one energy.
kx, ky, kz = [-half[i] + step[i] * (np.arange(n_grid) + shift)
              for i, shift in enumerate((0.37, 0.61, 0.53))]
KY, KZ = np.meshgrid(ky, kz, indexing="ij")
width = d_max / n_bins
hist = np.zeros((3, n_bins))
for x in kx:
    d = (x**2 / test_mass[0] + KY**2 / test_mass[1]
         + KZ**2 / test_mass[2]) / 2
    inside = d < d_max
    d_in = d[inside]
    index = np.minimum((d_in / width).astype(int), n_bins - 1)
    linear = (test_slope[0] * x + test_slope[1] * KY
              + test_slope[2] * KZ)[inside]
    common = np.prod(step) / (np.pi * (test_gap + d_in)**2 * width)
    for row, element in enumerate((linear, test_p0 + 0 * linear,
                                   test_p0 + linear)):
        hist[row] += np.bincount(index, common * np.abs(element)**2,
                                 minlength=n_bins)
center = (np.arange(n_bins) + 0.5) * width
use = slice(4, None)
f_law = eps2_forbidden(center, test_gap, test_mass, test_slope)
a_law = eps2_allowed(center, test_gap, test_mass, test_p0)
errors = [np.max(np.abs(hist[row][use] / law[use] - 1))
          for row, law in enumerate((f_law, a_law, f_law + a_law))]
assert max(errors) < 0.015  # finite k grid and finite energy bins
exponents = [np.polyfit(np.log(center[use]),
                        np.log(hist[row][use]
                               * (test_gap + center[use])**2), 1)[0]
             for row in (0, 1)]
assert abs(exponents[0] - 1.5) < 0.02
assert abs(exponents[1] - 0.5) < 0.02


# ---- Electron-hole attraction for a p-wave pair ----
def coulomb_factor(eta):
    x = 2 * np.pi * eta
    return x / (1 - np.exp(-x)) * (1 + eta**2)


def coulomb_factor_radial(eta):
    r0, r1 = 1e-3, 400.0
    start = [r0**2 - eta * r0**3 / 2, 2 * r0 - 1.5 * eta * r0**2]
    sol = solve_ivp(lambda r, y: [y[1], (2 / r**2 - 2 * eta / r - 1) * y[0]],
                    (r0, r1), start, method="DOP853", rtol=1e-9, atol=1e-13)
    u, du = sol.y[:, -1]
    q = np.sqrt(1 + 2 * eta / r1 - 2 / r1**2)
    return 9 / (q * u**2 + du**2 / q)


for eta_test in (0.3, 0.8):
    assert abs(coulomb_factor_radial(eta_test)
               / coulomb_factor(eta_test) - 1) < 2e-3

# ---- Worked example: In2O3, rough typical values and chosen slope ----
gap_ev, m_e, m_h, index_r, slope = 2.8, 0.2, 3.0, 2.0, 1.0
film_nm, excess_ev = 200.0, 0.3
mu = m_e * m_h / (m_e + m_h)


def eps2_example(d_ev, mass=mu):
    return eps2_forbidden(d_ev / HA, gap_ev / HA, [mass] * 3,
                          np.array([slope, 0, 0]))


def alpha_cm(d_ev):
    photon_joule = (gap_ev + d_ev) * sc.e
    return photon_joule * eps2_example(d_ev) / (sc.hbar * sc.c * index_r) / 100


def local_exponent(function, x):
    h = 1e-4
    return (np.log(function(x * (1 + h)) / function(x * (1 - h)))
            / np.log((1 + h) / (1 - h)))


print("TESTS")
show("Even-even |p| at zone center", p_center, "a.u.")
show("Same with inversion broken", p_broken, "a.u.")
show("Linear-law deviation, k=0.001 a.u.", dev_1)
show("Deviation ratio on doubling k", dev_2 / dev_1)
show("f-sum rule, computed/expected", sum_rule_ratio)
show("k-sum exponent, linear element", exponents[0])
show("k-sum exponent, constant element", exponents[1])
show("Largest relative error of k-sum", max(errors))
print("EXAMPLE In2O3 (rough inputs)")
show("Gap", gap_ev, "eV")
show("Electron mass", m_e, "m_e")
show("Hole mass", m_h, "m_e")
show("Reduced mass", mu, "m_e")
show("Refractive index", index_r)
show("Chosen slope |s|", slope, "a.u.")
for d in (0.1, 0.2, 0.3, 0.4):
    print(f"Excess {d:.1f} eV: eps2 {eps2_example(d):.3e}, "
          f"alpha {alpha_cm(d):.4g} cm^-1")
show("eps2 ratio, 0.4 eV to 0.2 eV", eps2_example(0.4) / eps2_example(0.2))
show("Local eps2 exponent at 0.3 eV", local_exponent(eps2_example, excess_ev))
show("Film thickness", film_nm, "nm")
show("Absorbed fraction at 0.3 eV",
     -np.expm1(-alpha_cm(excess_ev) * film_nm * 1e-7))
window = np.linspace(0.2, 0.5, 61)
photon = gap_ev + window
line = np.polyfit(photon, (alpha_cm(window) * photon)**2, 1)
show("False gap, squared plot 0.2-0.5 eV", -line[1] / line[0], "eV")

print("NEGLECTED EFFECTS (at 0.3 eV unless stated)")
for eps_screen in (9.0, 4.0):
    rydberg = mu * HA / 2 / eps_screen**2

    def attracted(d, ry=rydberg):
        return d**1.5 * coulomb_factor(np.sqrt(ry / d))

    show(f"Exciton Rydberg, screening {eps_screen:.0f}", rydberg, "eV")
    show("  Coulomb enhancement", attracted(excess_ev) / excess_ev**1.5)
    show("  Exponent of w^2 eps2", local_exponent(attracted, excess_ev))

nonpar_ev = 0.4
nonpar = nonpar_ev * HA


def electron_energy(k):
    return (np.sqrt(1 + 2 * nonpar * k**2 / m_e) - 1) / (2 * nonpar)


d_au = excess_ev / HA
k_par = np.sqrt(2 * mu * d_au)
k_non = brentq(lambda k: electron_energy(k) + k**2 / (2 * m_h) - d_au,
               1e-6, 1.0)
velocity = (k_non / (m_e * (1 + 2 * nonpar * electron_energy(k_non)))
            + k_non / m_h)
show("Nonparabolicity parameter", nonpar_ev, "1/eV")
show("  eps2 factor", k_non**4 / velocity / (mu * k_par**3))
show("Wavevector reached", k_par / BOHR_NM, "1/nm")
density_cm = 1e19
k_fermi = (3 * np.pi**2 * density_cm * 1e-21 * BOHR_NM**3)**(1 / 3)
show("Free-electron density", density_cm, "cm^-3")
show("  Onset shift by band filling", k_fermi**2 / (2 * mu) * HA, "eV")
sigma = 0.05
show("Thermal energy at 300 K", sc.k * 300 / sc.e, "eV")
show("Assumed Gaussian broadening at 300 K", sigma, "eV")
for d0 in (0.05, excess_ev):
    low, high = max(0.0, d0 - 8 * sigma), d0 + 8 * sigma
    broad = quad(lambda d: eps2_example(d)
                 * np.exp(-(d - d0)**2 / (2 * sigma**2)), low, high)[0]
    broad /= sigma * np.sqrt(2 * np.pi)
    show(f"  eps2 factor at {d0:.2f} eV", broad / eps2_example(d0))
p_residual = 0.02
crossover = brentq(lambda d: eps2_example(d) - eps2_allowed(
    d / HA, gap_ev / HA, [mu] * 3, p_residual), 1e-5, 2.0)
show("Trial residual matrix element", p_residual, "a.u.")
show("  It dominates below excess", crossover, "eV")
second_gap, p_deep = 3.6, 0.3
deep = eps2_allowed(0.1 / HA, second_gap / HA, [mu] * 3, p_deep)
show("Allowed onset, deeper bands", second_gap, "eV")
show("  Trial allowed matrix element", p_deep, "a.u.")
show("  Allowed/forbidden eps2 at 3.7 eV",
     deep / eps2_example(second_gap + 0.1 - gap_ev))
mu_half = m_e * (m_h / 2) / (m_e + m_h / 2)
show("eps2 factor if hole mass halves",
     eps2_example(excess_ev, mu_half) / eps2_example(excess_ev))
for thickness in (5.0, film_nm):
    shift = np.pi**2 / (2 * mu * (thickness / BOHR_NM)**2) * HA
    show(f"Confinement shift, {thickness:.0f} nm film", shift, "eV")
print("success")
```

Running it gives:

```
TESTS
Even-even |p| at zone center: 1.385e-14 a.u.
Same with inversion broken: 0.1806 a.u.
Linear-law deviation, k=0.001 a.u.: 0.0001172
Deviation ratio on doubling k: 3.998
f-sum rule, computed/expected: 0.9975
k-sum exponent, linear element: 1.5
k-sum exponent, constant element: 0.5005
Largest relative error of k-sum: 0.002596
EXAMPLE In2O3 (rough inputs)
Gap: 2.8 eV
Electron mass: 0.2 m_e
Hole mass: 3 m_e
Reduced mass: 0.1875 m_e
Refractive index: 2
Chosen slope |s|: 1 a.u.
Excess 0.1 eV: eps2 1.126e-03, alpha 82.75 cm^-1
Excess 0.2 eV: eps2 2.976e-03, alpha 226.2 cm^-1
Excess 0.3 eV: eps2 5.121e-03, alpha 402.2 cm^-1
Excess 0.4 eV: eps2 7.399e-03, alpha 599.9 cm^-1
eps2 ratio, 0.4 eV to 0.2 eV: 2.486
Local eps2 exponent at 0.3 eV: 1.306
Film thickness: 200 nm
Absorbed fraction at 0.3 eV: 0.008012
False gap, squared plot 0.2-0.5 eV: 3.016 eV
NEGLECTED EFFECTS (at 0.3 eV unless stated)
Exciton Rydberg, screening 9: 0.03149 eV
  Coulomb enhancement: 2.587
  Exponent of w^2 eps2: 1.058
Exciton Rydberg, screening 4: 0.1594 eV
  Coulomb enhancement: 7.088
  Exponent of w^2 eps2: 0.6767
Nonparabolicity parameter: 0.4 1/eV
  eps2 factor: 1.4
Wavevector reached: 1.215 1/nm
Free-electron density: 1e+19 cm^-3
  Onset shift by band filling: 0.09027 eV
Thermal energy at 300 K: 0.02585 eV
Assumed Gaussian broadening at 300 K: 0.05 eV
  eps2 factor at 0.05 eV: 1.359
  eps2 factor at 0.30 eV: 1.003
Trial residual matrix element: 0.02 a.u.
  It dominates below excess: 0.08708 eV
Allowed onset, deeper bands: 3.6 eV
  Trial allowed matrix element: 0.3 a.u.
  Allowed/forbidden eps2 at 3.7 eV: 7.256
eps2 factor if hole mass halves: 0.8594
Confinement shift, 5 nm film: 0.08022 eV
Confinement shift, 200 nm film: 5.014e-05 eV
success
```
